**Island density with edge-limited capture: flux exponents for critical sizes 1, 2 and 3**

The program studies the island density N at flux F when a strong edge barrier makes adatom capture proportional to island perimeter; i is the size of the largest unstable cluster. It asserts that the low-flux exponent for i = 2 and 3 is (2i+1)/(i+5), and that it differs from 2i/(i+3), the estimate obtained by balancing nucleation and capture at one coverage. For i = 1 it asserts that the square of N, in units of its natural scale, grows nearly as the logarithm of coverage, so that the exponent lies just below 1/2. The capture law is compared with a finite-volume solution of the diffusion problem, and the three closed rate equations with equations that follow every island size separately. The output shows low-flux exponents of 0.713 and 0.875 for i = 2 and 3, and densities from the two sets of rate equations that agree to about 1% at a dimensionless flux of 1e-7. For rough parameters of surfactant-covered Si(111) at 750 K and 0.01 bilayer/s, it gives 7.1e11 islands per cm² and a flux exponent of 0.452. Among the neglected effects that it sizes, triangular island shape is the largest, lowering the density by 20%.

## Numerical verification

```python
"""Island density when a strong edge barrier limits adatom capture.
Result under test: with capture proportional to island perimeter and no
desorption, the balance of nucleation and capture at one coverage gives the
flux exponent 2i/(i+3). This is the exponent of the island density for i=1
(with a logarithm); for i>=2 early nucleation dominates and the density of
islands follows flux**((2i+1)/(i+5)) at low flux.
Symbols: i largest unstable cluster, F flux per area, k edge coefficient
(velocity), K nucleation coefficient (rate = K n**(i+1)), omega area per atom,
n adatom density, N island density, M sum of island radii per area,
theta deposited coverage, L = D/k.
Site units in the tests: omega = 1, k = 1."""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.constants import k as k_boltzmann, e as charge

pi = np.pi


def scales(i, F, k, K, omega):
    t = (2*pi*omega*k**2*K*F**(i + 2))**(-1/(i + 5))
    return t, omega*F*t, K*F**(i + 1)*t**(i + 2), omega*k*F*t**2


def grow(i, F, theta, K, k=1.0, omega=1.0, r_birth=None, landing=False):
    """Integrate n, N, M from a bare surface in logarithmic time."""
    if r_birth is None:
        r_birth = np.sqrt((i + 1)*omega/pi)
    t_s, _, N_s, R_s = scales(i, F, k, K, omega)
    unit = np.array([F*t_s, N_s, N_s*R_s])
    t_end = theta/(omega*F)
    t0 = 1e-3*min(t_s, t_end)

    def rhs(s, y):
        t = np.exp(s)
        n, N, M = y*unit
        bare = 1 - omega*(F*t - n) if landing else 1.0
        local = n/bare
        J = K*local**(i + 1)*bare
        dn = F*bare - 2*pi*k*local*M - (i + 1)*J
        dM = omega*k*local*N + r_birth*J
        if landing:
            dM += F*omega*M/2
        return t*np.array([dn, J, dM])/unit

    def jac(s, y):
        n, N, M = y*unit
        dJ = (i + 1)*K*n**i
        A = np.array([[-2*pi*k*M - (i + 1)*dJ, 0, -2*pi*k*n],
                      [dJ, 0, 0],
                      [omega*k*N + r_birth*dJ, omega*k*n, 0]])
        return np.exp(s)*A*unit[None, :]/unit[:, None]

    N0 = K*F**(i + 1)*t0**(i + 2)/(i + 2)
    y0 = np.array([F*t0, N0, r_birth*N0])/unit
    sol = solve_ivp(rhs, (np.log(t0), np.log(t_end)), y0, method="Radau",
                    jac=jac, rtol=1e-8, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]*unit


def flux_exponent(i, F, theta, K, step=1.2, **kw):
    up = grow(i, F*step, theta, K, **kw)[1]
    down = grow(i, F/step, theta, K, **kw)[1]
    return np.log(up/down)/(2*np.log(step))


def coverage_slope(i, F, theta, K, step=1.2, **kw):
    up = grow(i, F, theta*step, K, **kw)[1]
    down = grow(i, F, theta/step, K, **kw)[1]
    return np.log(up/down)/(2*np.log(step))


def size_resolved(i, F, theta, beta, s_max):
    """Rate equations for every island size, one atom at a time."""
    s = np.arange(i + 1, s_max + 1)
    perimeter = 2*np.sqrt(pi*s)
    K = 2*np.sqrt(pi*i)*beta

    def rhs(t, y):
        n = y[0]
        J = K*n**(i + 1)
        flow = n*perimeter*y[1:]
        out = np.empty_like(y)
        out[0] = F - (i + 1)*J - flow.sum()
        out[1:] = -flow
        out[2:] += flow[:-1]
        out[1] += J
        return out

    sol = solve_ivp(rhs, (0, theta/F), np.zeros(len(s) + 1), method="RK45",
                    rtol=1e-5, atol=1e-11, t_eval=[theta/F])
    assert sol.success
    c = sol.y[1:, -1]
    assert abs(c[-1]) < 1e-5*c.sum()      # no island reaches the size limit
    return c.sum()


# --- capture by one island in its cell: finite volumes against the formula
def ring_factor(q):
    return (-np.log(q)/(1 - q) - 1 - (1 - q)/2)/(2*(1 - q))


def capture_numeric(R, R_cell, L, cells=4000):
    """Capture rate per mean adatom density with D = 1, k = 1/L."""
    edge = np.linspace(R, R_cell, cells + 1)
    dr = edge[1] - edge[0]
    area = pi*(edge[1:]**2 - edge[:-1]**2)
    link = 2*pi*edge[1:-1]/dr
    sink = 2*pi*R/(L + dr/2)
    band = np.zeros((3, cells))
    band[0, 1:] = -link
    band[2, :-1] = -link
    band[1, :-1] += link
    band[1, 1:] += link
    band[1, 0] += sink
    density = solve_banded((1, 1), band, area)
    return area.sum()/(np.sum(density*area)/area.sum())


for L_test in (0.1, 3.0, 1000.0):
    formula = 2*pi/L_test/(1 + ring_factor(0.1)/L_test)
    assert abs(capture_numeric(1, np.sqrt(10), L_test)/formula - 1) < 2e-3
capture_power = [np.log(capture_numeric(1.1, 5, L_test)
                        / capture_numeric(1/1.1, 5, L_test))/(2*np.log(1.1))
                 for L_test in (1000.0, 0.001)]
assert abs(capture_power[0] - 1) < 0.01      # strong barrier: perimeter law
assert abs(capture_power[1] - 1) > 0.1       # no barrier: another law

# --- closed equations against the size-resolved rate equations
K1 = 2*np.sqrt(pi)
beta2 = 30.0
K2 = 2*np.sqrt(2*pi)*beta2
K3 = 2*np.sqrt(3*pi)*1000.0
resolved = {}
for i, beta, K, theta, s_max in ((1, 1.0, K1, 0.1, 1000),
                                 (2, beta2, K2, 0.02, 3500)):
    full = [size_resolved(i, F, theta, beta, s_max) for F in (1e-6, 1e-7)]
    closed = [grow(i, F, theta, K)[1] for F in (1e-6, 1e-7)]
    for x, y in zip(full, closed):
        # continuous radii replace whole atoms: a few per cent for small islands
        assert abs(x/y - 1) < 0.06, (i, x, y)
    resolved[i] = (np.log10(full[0]/full[1]), np.log10(closed[0]/closed[1]),
                   full[1]/closed[1])
    assert abs(resolved[i][0] - resolved[i][1]) < 0.02
assert resolved[2][0] < 0.74                 # clearly below 4/5

# --- low-flux exponents for i = 2, 3
low = {}
saturation = {}
for i, K in ((2, K2), (3, K3)):
    low[i] = flux_exponent(i, 1e-20, 0.1, K, step=10.0)
    assert abs(low[i] - (2*i + 1)/(i + 5)) < 0.006, (i, low[i])
    assert abs(low[i] - 2*i/(i + 3)) > 0.05
    saturation[i] = grow(i, 1e-20, 0.1, K)[1]/scales(i, 1e-20, 1, K, 1)[2]

# --- late-stage adatom density, and the nucleation balance for i = 2
balance = []
for F in (1e-19, 1e-20):
    n, N, M = grow(2, F, 0.1, K2)
    assert abs(n*2*np.sqrt(pi*N*0.1)/F - 1) < 0.01
    balance.append(N**1.5*K2*n**3/F)
balance_power = np.log10(balance[0]/balance[1])
assert abs(balance_power - 2) < 0.01

# --- flux exponent from the coverage slope, while the density still rises
relation = {}
theta_rising = 2.5*scales(2, 1e-18, 1, K2, 1)[1]
for i, F, theta, K, kw in ((1, 1e-7, 0.1, K1, {}),
                           (2, 1e-18, theta_rising, K2, {"r_birth": 0.0})):
    direct = flux_exponent(i, F, theta, K, step=1.02, **kw)
    slope = coverage_slope(i, F, theta, K, step=1.02, **kw)
    from_slope = ((2*i + 1) - 3*slope)/(i + 5)
    assert slope > 0.03, (i, slope)
    assert abs(direct - from_slope) < 0.003, (i, direct, from_slope)
    relation[i] = (slope, direct, from_slope)

# --- initial transient: density falls as 1/flux at fixed coverage
transient = flux_exponent(1, 1e-3, 1e-3, K1)
assert abs(transient + 1) < 0.03

# --- i = 1: (N/N*)^2 gains one unit per unit of ln(theta)
log_slope = []
for F, tol in ((1e-12, 0.12), (1e-24, 0.04)):
    N_s = scales(1, F, 1, K1, 1)[2]
    up, down = (grow(1, F, th, K1)[1] for th in (0.12, 0.1/1.2))
    log_slope.append((up**2 - down**2)/N_s**2/(2*np.log(1.2)))
    assert abs(log_slope[-1] - 1) < tol, log_slope
one_low = flux_exponent(1, 1e-24, 0.1, K1)
assert 0.47 < one_low < 0.5

# --- worked example: Si bilayer islands on surfactant-covered Si(111), i = 1
T, attempt, E_hop, E_edge = 750.0, 1e13, 0.6, 0.5
E_pair, E_kink, E_des = 1.0, 1.2, 2.5        # rough energies, eV
a = 0.543/np.sqrt(2)                         # surface lattice constant, nm
omega = np.sqrt(3)/4*a**2                    # two atoms per cell, nm^2
theta, rate = 0.1, 0.01


def kinetics(T):
    kT = k_boltzmann*T/charge
    D = attempt*a**2/4*np.exp(-E_hop/kT)
    k = D/a*np.exp(-E_edge/kT)
    return kT, D, k, 2*np.sqrt(pi*omega)*k


kT, D, k, K = kinetics(T)
F = rate/omega
L = D/k
opts = dict(k=k, omega=omega)
n, N, M = grow(1, F, theta, K, **opts)
t_s, theta_s, N_s, R_s = scales(1, F, k, K, omega)
R = np.sqrt(theta/(pi*N))
chi = flux_exponent(1, F, theta, K, **opts)
slope = coverage_slope(1, F, theta, K, **opts)
assert abs(chi - (0.5 - slope/2)) < 0.003
offset = (N/N_s)**2 - np.log(theta/theta_s)
dens = [grow(1, r/omega, theta, K, **opts)[1] for r in (0.001, 0.1)]
hot, cold = kinetics(T + 5), kinetics(T - 5)
N_hot = grow(1, F, theta, hot[3], k=hot[2], omega=omega)[1]
N_cold = grow(1, F, theta, cold[3], k=cold[2], omega=omega)[1]
activation = np.log(N_cold/N_hot)/(1/cold[0] - 1/hot[0])
assert abs(activation/(chi*(E_hop + E_edge)) - 1) < 0.01

# sizes of neglected effects
resistance = R/L*ring_factor(theta)
r2 = np.sqrt(2*omega/pi)
breakup = attempt*np.exp(-(E_hop + E_edge + E_pair)/kT)/(2*pi*r2*k*n)
desorbed = attempt*np.exp(-E_des/kT)/(2*pi*k*M)
release = np.exp(-E_kink/kT)/omega/n
t_end = theta/rate
on_top = K*(F/(2*k))**2*pi*R**4*t_end/3
landing = grow(1, F, theta, K, landing=True, **opts)[1]/N - 1
tri = np.sqrt(12*np.sqrt(3)/(4*pi))          # perimeter against equal-area disc
triangle = grow(1, F, theta, K, k=k*tri, omega=omega)[1]/N - 1
assert max(resistance, breakup, desorbed, release, on_top) < 0.1

print("TESTS (site units)")
print(f"capture ~ R^p, strong barrier: p = {capture_power[0]:.3f}")
print(f"capture ~ R^p, no barrier: p = {capture_power[1]:.3f}")
for i in (1, 2):
    print(f"i={i} exponent, size-resolved: {resolved[i][0]:.3f};"
          f" closed equations: {resolved[i][1]:.3f}")
    print(f"i={i} density ratio size-resolved/closed: {resolved[i][2]:.3f}")
print(f"i=1 exponent at F = 1e-24: {one_low:.3f}")
for i in (2, 3):
    print(f"i={i} low-flux exponent: {low[i]:.4f};"
          f" (2i+1)/(i+5) = {(2*i+1)/(i+5):.4f}; 2i/(i+3) = {2*i/(i+3):.4f}")
    print(f"i={i} saturated N/N*: {saturation[i]:.3f}")
print(f"i=2 power of F in N^(3/2) dN/dtheta: {balance_power:.3f}")
for i in (1, 2):
    print(f"i={i} dlnN/dln(theta): {relation[i][0]:.3f}; flux exponent"
          f" direct: {relation[i][1]:.4f}, from slope: {relation[i][2]:.4f}")
print(f"i=1 transient exponent: {transient:.3f}")
print(f"i=1 d(N/N*)^2/dln(theta), F=1e-12, 1e-24:"
      f" {log_slope[0]:.3f}, {log_slope[1]:.3f}")
print("EXAMPLE (i=1)")
print(f"temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"attempt rate: {attempt:.0e} 1/s")
print(f"hop barrier: {E_hop} eV; extra edge barrier: {E_edge} eV")
print(f"lattice constant a: {a:.3f} nm; area per atom: {omega:.4f} nm^2")
print(f"flux: {rate} bilayer/s = {F:.4f} nm^-2 s^-1; coverage: {theta}")
print(f"D: {D:.3e} nm^2/s; k: {k:.3e} nm/s; L: {L:.0f} nm")
print(f"nucleation coefficient K: {K:.3e} nm^2/s")
print(f"t*: {t_s:.3e} s; theta*: {theta_s:.3e}")
print(f"N*: {N_s:.3e} nm^-2; R*: {R_s:.3f} nm")
print(f"island density N: {N:.3e} nm^-2 = {N*1e14:.2e} cm^-2")
print(f"N/N*: {N/N_s:.3f}; ln(theta/theta*): {np.log(theta/theta_s):.3f}")
print(f"offset (N/N*)^2 - ln(theta/theta*): {offset:.3f}")
print(f"island radius: {R:.2f} nm; atoms per island: {theta/(omega*N):.0f}")
print(f"adatom density: {n:.3e} nm^-2")
print(f"density at 0.001 bilayer/s: {dens[0]:.3e} nm^-2")
print(f"density at 0.1 bilayer/s: {dens[1]:.3e} nm^-2")
print(f"flux exponent: {chi:.3f}; dlnN/dln(theta): {slope:.3f}")
print(f"activation energy of N: {activation:.3f} eV")
print("NEGLECTED EFFECTS")
print(f"assumed pair, kink, desorption energies: {E_pair}, {E_kink}, {E_des} eV")
print(f"diffusion resistance / edge resistance: {resistance:.2e}")
print(f"dimer break-up / dimer growth rate: {breakup:.2e}")
print(f"desorption / capture rate: {desorbed:.2e}")
print(f"kink equilibrium density / adatom density: {release:.2e}")
print(f"second-layer nuclei per island: {on_top:.2e}")
print(f"change of N from landing on islands: {100*landing:.1f} %")
print(f"change of N for triangular islands: {100*triangle:.1f} %")
print("OK")
```

Running it gives:

```
TESTS (site units)
capture ~ R^p, strong barrier: p = 1.000
capture ~ R^p, no barrier: p = 0.859
i=1 exponent, size-resolved: 0.444; closed equations: 0.443
i=1 density ratio size-resolved/closed: 1.011
i=2 exponent, size-resolved: 0.638; closed equations: 0.638
i=2 density ratio size-resolved/closed: 1.010
i=1 exponent at F = 1e-24: 0.490
i=2 low-flux exponent: 0.7129; (2i+1)/(i+5) = 0.7143; 2i/(i+3) = 0.8000
i=2 saturated N/N*: 2.988
i=3 low-flux exponent: 0.8749; (2i+1)/(i+5) = 0.8750; 2i/(i+3) = 1.0000
i=3 saturated N/N*: 3.336
i=2 power of F in N^(3/2) dN/dtheta: 2.000
i=1 dlnN/dln(theta): 0.100; flux exponent direct: 0.4498, from slope: 0.4498
i=2 dlnN/dln(theta): 0.252; flux exponent direct: 0.6068, from slope: 0.6063
i=1 transient exponent: -0.997
i=1 d(N/N*)^2/dln(theta), F=1e-12, 1e-24: 1.049, 1.021
EXAMPLE (i=1)
temperature: 750 K; kT: 0.0646 eV
attempt rate: 1e+13 1/s
hop barrier: 0.6 eV; extra edge barrier: 0.5 eV
lattice constant a: 0.384 nm; area per atom: 0.0638 nm^2
flux: 0.01 bilayer/s = 0.1566 nm^-2 s^-1; coverage: 0.1
D: 3.425e+07 nm^2/s; k: 3.895e+04 nm/s; L: 879 nm
nucleation coefficient K: 3.489e+04 nm^2/s
t*: 1.518e-02 s; theta*: 1.518e-04
N*: 2.997e-03 nm^-2; R*: 0.090 nm
island density N: 7.103e-03 nm^-2 = 7.10e+11 cm^-2
N/N*: 2.370; ln(theta/theta*): 6.490
offset (N/N*)^2 - ln(theta/theta*): -0.873
island radius: 2.12 nm; atoms per island: 221
adatom density: 4.425e-05 nm^-2
density at 0.001 bilayer/s: 2.482e-03 nm^-2
density at 0.1 bilayer/s: 1.982e-02 nm^-2
flux exponent: 0.452; dlnN/dln(theta): 0.096
activation energy of N: 0.497 eV
NEGLECTED EFFECTS
assumed pair, kink, desorption energies: 1.0, 1.2, 2.5 eV
diffusion resistance / edge resistance: 1.48e-03
dimer break-up / dimer growth rate: 3.54e-02
desorption / capture rate: 4.49e-08
kink equilibrium density / adatom density: 3.06e-03
second-layer nuclei per island: 2.97e-05
change of N from landing on islands: -2.8 %
change of N for triangular islands: -20.3 %
OK
```
